# Adaptive Langevin dynamics: feedback friction against force noise of unknown size: a numerical check

```python
# Adaptive Langevin thermostat, Hartree atomic units, beta = 1/kT, K = p.M^-1.p:
#   dq = M^-1 p dt, dp = -grad U dt - xi p dt + D^(1/2) dW, dxi = (K - N kT)/mu dt
#   D = h*Sigma + 2 gamma_A kT M (h step, Sigma force-noise covariance),
#   gamma_i = beta D_ii/(2 m_i), nu^2 = N kT/mu.
# Under test: for D = sigma^2 M the stationary density is
#   exp(-beta H - beta mu (xi - beta sigma^2/2)^2/2); for any D the mean of xi is
#   beta <tr M^-1 D>/(2N) but equipartition fails; one xi per species repairs it.
# Also: entropy production, mean-field relaxation, finite-step law of BADODAB.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.linalg import solve_discrete_lyapunov
from scipy.optimize import brentq
from scipy.integrate import solve_ivp
from scipy.special import ndtr
from pyscf import gto, scf
import pyscf.scf.hf
pyscf.scf.hf.MUTE_CHKFILE = True

# ---------- symbolic Fokker-Planck operator: returns (L* rho)/rho, rho = exp(Phi)
def fokker_planck(Phi, qs, ps, ms, U, Ds, baths, beta):
    d = lambda f, x: sp.diff(f, x) + f*sp.diff(Phi, x)
    res = 0
    for xi, mu, idx in baths:
        for i in idx:
            res += -d(ps[i]/ms[i], qs[i]) - d(-sp.diff(U, qs[i]) - xi*ps[i], ps[i])
            res += Ds[i]/2*d(d(sp.Integer(1), ps[i]), ps[i])
        res += -d((sum(ps[i]**2/ms[i] for i in idx) - len(idx)/beta)/mu, xi)
    return sp.expand(res)

q1, q2, p1, p2, x1, x2, a1, b1, a2, b2 = sp.symbols('q1 q2 p1 p2 x1 x2 a1 b1 a2 b2')
m1, m2, be, mu1, mu2, s2, D1, D2 = sp.symbols('m1 m2 be mu1 mu2 s2 D1 D2', positive=True)
U = sp.Function('U')(q1, q2)
H = p1**2/(2*m1) + p2**2/(2*m2) + U
def solve_ansatz(Ds, split):
    Phi = -be*H - a1*x1**2/2 + b1*x1
    baths, unk = [(x1, mu1, [0, 1])], [a1, b1]
    if split:
        Phi += -a2*x2**2/2 + b2*x2
        baths, unk = [(x1, mu1, [0]), (x2, mu2, [1])], [a1, b1, a2, b2]
    res = fokker_planck(Phi, [q1, q2], [p1, p2], [m1, m2], U, Ds, baths, be)
    return list(sp.linsolve(sp.Poly(res, p1, p2, x1, x2).coeffs(), unk))
sol = solve_ansatz([s2*m1, s2*m2], False)[0]
assert sp.simplify(sol[0] - be*mu1) == 0 and sp.simplify(sol[1]/sol[0] - be*s2/2) == 0
assert solve_ansatz([s2, s2], False) == []
sol = solve_ansatz([D1, D2], True)[0]
assert sp.simplify(sol[1]/sol[0] - be*D1/(2*m1)) == 0
assert sp.simplify(sol[3]/sol[2] - be*D2/(2*m2)) == 0 and sp.simplify(sol[2] - be*mu2) == 0
# generator on H + mu xi^2/2 with position-dependent diffusion
E1, E2 = sp.Function('E1')(q1, q2), sp.Function('E2')(q1, q2)
g = H + mu1*x1**2/2
Lg = sum(p/m*sp.diff(g, q) + (-sp.diff(U, q) - x1*p)*sp.diff(g, p) + E/2*sp.diff(g, p, 2)
         for q, p, m, E in [(q1, p1, m1, E1), (q2, p2, m2, E2)])
Lg += (p1**2/m1 + p2**2/m2 - 2/be)/mu1*sp.diff(g, x1)
assert sp.expand(Lg - (E1/m1 + E2/m2)/2 + 2*x1/be) == 0
# mean-field Lyapunov function
th, c, gs, nus = sp.symbols('th c gs nus', positive=True)
V = c*(th - 1 - sp.log(th)) + (x1 - gs)**2/(2*nus**2)
dV = sp.diff(V, th)*(gs - x1*th)/c + sp.diff(V, x1)*nus**2*(th - 1)
assert sp.simplify(dV + gs*(th - 1)**2/th) == 0

# ---------- entropy production, quartic oscillator, correlated Gaussian trial density
R = sp.Rational
mq, bq, muq, Dq = sp.Integer(2), R(13, 10), R(7, 10), R(9, 10)
Lc = sp.Matrix([[1, 0, 0], [R(2, 5), R(3, 2), 0], [R(-1, 3), R(1, 2), R(4, 5)]])
mean = sp.Matrix([R(1, 5), R(-1, 2), R(3, 10)])
dv = sp.Matrix([q1, p1, x1]) - mean
Phi = sp.expand(-(dv.T*(Lc*Lc.T).inv()*dv)[0]/2)
Uq = q1**2/2 + q1**4/4
rate = fokker_planck(Phi, [q1], [p1], [mq], Uq, [Dq], [(x1, muq, [0])], bq)
nod, wt = np.polynomial.hermite_e.hermegauss(10)
Z = np.array([z.ravel() for z in np.meshgrid(nod, nod, nod, indexing='ij')])
W = np.einsum('i,j,k->ijk', wt, wt, wt).ravel()/(2*np.pi)**1.5
X = np.array(Lc, float) @ Z + np.array(mean, float)
avg = lambda e: float(W @ sp.lambdify((q1, p1, x1), e)(*X))
def entropy_sides(centre):
    lr = Phi + bq*(p1**2/(2*mq) + Uq) + bq*muq*(x1 - centre)**2/2
    return avg(rate*lr), avg(-Dq/2*sp.diff(lr, p1)**2)
lhs, rhs = entropy_sides(bq*Dq/(2*mq))
assert abs(lhs - rhs) < 1e-9 and lhs < 0
wl, wr = entropy_sides(bq*Dq/mq)
assert abs(wl - wr) > 1e-2
print(f"entropy rate, quadrature / formula (model units): {lhs:.8f} / {rhs:.8f}")

# ---------- LiF potential, RHF/cc-pVDZ
def rhf(r, dm=None):
    mol = gto.M(atom=f"Li 0 0 0; F 0 0 {r}", unit='Bohr', basis='cc-pvdz', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-10
    mf.kernel(dm0=dm); assert mf.converged
    return mf
rs, es, dm = np.linspace(2.5, 3.8, 14), [], None
for r in rs:
    mf = rhf(r, dm); dm = mf.make_rdm1(); es.append(mf.e_tot)
es = np.array(es)
pot = np.polynomial.Polynomial.fit(rs, es - es.min(), 8); dpot = pot.deriv()
resid = np.abs(pot(rs) - es + es.min()).max()
mf = rhf(3.25, dm); grad = mf.nuc_grad_method().kernel()[1, 2]
assert resid < 2e-5 and abs(grad - dpot(3.25)) < 1e-4
amu = sc.physical_constants['atomic mass constant'][0]/sc.m_e
fs = sc.physical_constants['atomic unit of time'][0]*1e15
m = np.array(mf.mol.atom_mass_list(isotope_avg=True), float)*amu
Mt, mr = m.sum(), m.prod()/m.sum()
re = brentq(dpot, 2.7, 3.3); kf = pot.deriv(2)(re); om = np.sqrt(kf/mr)
T, h, s, gA, nu = 300.0, 40.0, 0.01, 5e-5, 1.5e-4
kT = sc.k*T/sc.physical_constants['Hartree energy'][0]
grid = np.linspace(rs[0], rs[-1], 4001)
def bond_moments(theta):
    w = grid**2*np.exp(-pot(grid)/(kT*theta)); w /= w.sum()
    return w @ grid, w @ (grid - re)**2, np.cumsum(w)
gsp = gA + h*s*s/(2*kT*m)
gcom = gA + h*s*s/(kT*Mt)
grel = gA + h*s*s*(m @ m)/(2*kT*m.prod()*Mt)
gbar = gsp.mean()
print(f"fit residual {resid:.1e} Eh; dU/dr(3.25) analytic/fit {grad:.6f}/{dpot(3.25):.6f} Eh/bohr")
print(f"r_e {re:.4f} bohr, k {kf:.5f} Eh/bohr^2, omega {om:.5e} au, omega*h {om*h:.4f}")
print(f"m_Li {m[0]:.1f}, m_F {m[1]:.1f}, M {Mt:.1f}, reduced {mr:.1f} m_e")
print(f"T {T:.0f} K, kT {kT:.6e} Eh, h {h:.0f} au = {h*fs:.4f} fs, s {s} Eh/bohr")
print(f"gamma_A {gA:.2e} au, nu {nu:.2e} au, h s^2 {h*s*s:.2e} au")
print(f"noise part of gamma: Li {gsp[0]-gA:.4e}, F {gsp[1]-gA:.4e} au")
print(f"gamma_Li {gsp[0]:.4e} au (1/gamma {fs/gsp[0]:.1f} fs)")
print(f"gamma_F {gsp[1]:.4e} au (1/gamma {fs/gsp[1]:.1f} fs)")
print(f"gamma_com {gcom:.4e}, gamma_rel {grel:.4e}, mean {gbar:.4e} au ({fs/gbar:.1f} fs)")

# ---------- harmonic mode, frozen xi: discrete Lyapunov equation vs closed forms
def lyapunov(x, w, gF, gA_):   # x = xi h, w = omega h, g = gamma h; m = kT = 1, q -> omega q
    A = np.array([[1, w/2], [0, 1.]]); B = np.array([[1, 0], [-w, 1.]])
    O = np.diag([1, np.exp(-x)]); M1 = A @ B @ A
    n = A @ np.array([0, np.sqrt(2*gF)]); Qn = np.outer(n, n)
    post = solve_discrete_lyapunov(O @ M1, O @ Qn @ O + np.diag([0, gA_*(1 - np.exp(-2*x))/x]))
    pre = M1 @ post @ M1.T + Qn
    return (pre[1, 1] + post[1, 1])/2, (A @ post @ A.T)[0, 0]
for lab, w, gF, ga in [("stress", 1.2, 0.3, 0.1), ("LiF stretch", om*h, (grel - gA)*h, gA*h)]:
    lo = 0.5*(gF + ga); d = gF/(1 - w*w/4)
    xn = brentq(lambda x: lyapunov(x, w, gF, ga)[0] - 1, lo, 10, xtol=1e-14)
    xf = brentq(lambda x: np.tanh(x)*(1 - ga/x) - d, lo, 10, xtol=1e-14)
    tc = lyapunov(xn, w, gF, ga)[1]
    assert abs(xn/xf - 1) < 1e-8 and abs(tc - 1 + d/2*np.tanh(xf/2)) < 1e-8
    print(f"{lab}: w h {w:.4f}, gF h {gF:.5f}, gA h {ga:.5f}, d {d:.6f}")
    print(f"  xi h {xn:.6f}, xi/gamma {xn/(gF+ga):.5f}, Tconf/T {tc:.7f}")

# ---------- harmonic second-moment equations: eigenvalues vs reduced quadratic, c = 1
def jac(f, y0):
    sc_ = np.maximum(np.abs(y0), 1e-4)*1e-4
    return np.array([(f(y0 + e) - f(y0 - e))/(2*e.sum()) for e in np.diag(sc_)]).T
for lab, nv in [("nu as run", nu), ("nu = gamma/10", gbar/10)]:
    f = lambda y: np.array([2*om*y[1], om*(y[2] - y[0]) - y[3]*y[1],
                            -2*om*y[1] - 2*y[3]*y[2] + 2*gbar, nv*nv*(y[2] - 1)])
    ev = np.linalg.eigvals(jac(f, np.array([1, 0, 1, gbar])))
    ev = ev[np.argsort(abs(ev))][:2].astype(complex)
    rt = np.roots([1, gbar, nv*nv]).astype(complex)
    for z in rt:   # neglected terms are of relative order (nu/omega)^2, (gamma/omega)^2
        assert np.min(abs(ev - z)) < 5e-3*abs(z)
    z, y = ev[np.argmin(abs(ev))], rt[np.argmin(abs(rt))]
    print(f"{lab}: rate {z.real:.4e} +- {abs(z.imag):.4e}i, quadratic "
          f"{y.real:.4e} +- {abs(y.imag):.4e}i au")
assert abs(z.real/(-nv*nv/gbar) - 1) < 0.02
print(f"  overdamped limit -nu^2/gamma {-nv*nv/gbar:.4e} au")

# ---------- BADODAB with noisy forces: G independent groups of n molecules
def run(G, n, split, steps, burn, seed):
    rng = np.random.default_rng(seed)
    sq = np.sqrt(m)[:, None, None, None]
    u = rng.standard_normal((3, G, n))
    r = u/np.sqrt((u*u).sum(0))*np.interp(rng.random((G, n)), bond_moments(1.0)[2], grid)
    p = sq*np.sqrt(kT)*rng.standard_normal((2, 3, G, n))
    N = 3*n if split else 6*n; mu = N*kT/nu**2
    xi = np.zeros((2 if split else 1, G))
    def force():
        d = np.sqrt((r*r).sum(0)); gvec = dpot(d)/d*r
        f = s*rng.standard_normal(p.shape); f[0] += gvec; f[1] -= gvec
        return f, d
    def drive():
        k = np.einsum('aign,aign->ag', p, p)/m[:, None]
        return 0.5*h*((k if split else k.sum(0, keepdims=True)) - N*kT)/mu
    def modes():
        P = p[0] + p[1]; pr = (m[0]*p[1] - m[1]*p[0])/Mt
        return np.array([(P*P).sum((0, 2))/Mt, (pr*pr).sum((0, 2))/mr])/(3*n*kT)
    f, d = force(); acc = 0; cnt = 0; trace = []; lo, hi = 9.0, 0.0
    ref = gsp[:, None] if split else gbar
    for it in range(steps):
        take = it >= burn and it % 5 == 0
        p += 0.5*h*f; r += 0.5*h*(p[1]/m[1] - p[0]/m[0]); xi += drive()
        if take: t0 = modes(); xs = xi.copy()
        if it % 50 == 0: trace.append(xi[0].copy())
        x = 2*h*xi; x = np.where(abs(x) < 1e-12, 1e-12, x)
        amp = np.sqrt(2*gA*kT*h*(-np.expm1(-x)/x))
        p *= np.exp(-x/2)[:, None, :, None]
        p += amp[:, None, :, None]*sq*rng.standard_normal(p.shape)
        if take: t0 = (t0 + modes())/2
        xi += drive(); r += 0.5*h*(p[1]/m[1] - p[0]/m[0])
        f, d = force(); p += 0.5*h*f
        if it % 5 == 0: lo, hi = min(lo, d.min()), max(hi, d.max())
        if take:
            acc = acc + np.vstack([xs, (xs - ref)**2, xs < 0, t0,
                                   [d.mean(1)], [((d - re)**2).mean(1)]]); cnt += 1
    assert rs[0] < lo and hi < rs[-1]
    print(f"G {G}, n {n}, N {N}, mu {mu:.4e} au, steps {steps}, burn {burn}, "
          f"r in {lo:.2f}-{hi:.2f} bohr")
    return acc/cnt, np.array(trace), kT/mu
def check(lab, smp, ref, allow, unit):   # 5 standard errors + O(h^2) allowance
    mn, se = smp.mean(), smp.std(ddof=1)/np.sqrt(len(smp))
    print(f"  {lab}: {mn:.4e} +- {se:.1e}, theory {ref:.4e} {unit}")
    assert abs(mn - ref) < 5*se + allow*abs(ref)
    return mn, se

print("run 1, one xi per atom")
a, _, var = run(800, 1, True, 7000, 2000, 1)
for i, lab in enumerate(["Li", "F"]):
    check(f"<xi_{lab}>", a[i], gsp[i], 0.005, "au")
    check(f"var xi_{lab}", a[2 + i], var, 0.01, "au^2")
    check(f"P(xi_{lab}<0)", a[4 + i], ndtr(-gsp[i]/np.sqrt(var)), 0.02, "")
check("T_com/T", a[6], 1.0, 0.005, ""); check("T_rel/T", a[7], 1.0, 0.005, "")
r1, r2, _ = bond_moments(1.0)
check("<r>-r_e", a[8] - re, r1 - re, 0.01, "bohr"); check("<(r-r_e)^2>", a[9], r2, 0.01, "bohr^2")

print("run 2, one xi per group of molecules")
a, tr, var = run(20, 40, False, 5000, 1500, 2)
print(f"  nominal width sqrt(kT/mu) {np.sqrt(var):.3e} au")
check("<xi>", a[0], gbar, 0.005, "au")
check("T_com/T", a[3], gcom/gbar, 0.005, "")
mn, se = check("T_rel/T", a[4], grel/gbar, 0.005, "")
assert mn - 1 > 8*se
r1, r2, _ = bond_moments(grel/gbar)
check("<r>-r_e", a[5] - re, r1 - re, 0.01, "bohr"); check("<(r-r_e)^2>", a[6], r2, 0.01, "bohr^2")
mfe = lambda y: np.array([2*(gcom - y[3]*y[0]), 2*(grel - y[3]*y[1]), grel - y[3]*y[2],
                          nu*nu*((3*y[0] + 2*y[1] + y[2])/6 - 1)])
tt = (50*np.arange(len(tr)) + 0.5)*h
ode = solve_ivp(lambda t, y: mfe(y), (0, tt[-1]), [1, 1, 1, 0], t_eval=tt,
                rtol=1e-9, atol=1e-12).y
pooled = np.sqrt(tr[10:].var(1, ddof=1).mean()/tr.shape[1])
dev = np.abs(tr.mean(1) - ode[3]).max()
assert dev < 5*pooled + 0.01*gbar   # allowance: anharmonicity, vibration-rotation coupling
for k in (3, 6, 9, 15):
    print(f"  t {tt[k]:.0f} au: xi {tr[k].mean():.3e}, mean field {ode[3, k]:.3e} au")
print(f"  largest deviation {dev:.2e} au, standard error {pooled:.2e} au")
slow = np.linalg.eigvals(jac(mfe, np.array([gcom/gbar, grel/gbar, grel/gbar, gbar]))).real.max()
assert slow < 0
print(f"  slowest mean-field rate {slow:.3e} au ({-fs/slow:.0f} fs)")
gz = gbar - gA
print(f"T_com/T, T_rel/T if gamma_A = 0: {(gcom-gA)/gz:.4f}, {(grel-gA)/gz:.4f}")
print("verified")
```

Printed output:

```
entropy rate, quadrature / formula (model units): -0.19885750 / -0.19885750
fit residual 3.2e-08 Eh; dU/dr(3.25) analytic/fit 0.036132/0.036132 Eh/bohr
r_e 2.9811 bohr, k 0.19451 Eh/bohr^2, omega 4.58173e-03 au, omega*h 0.1833
m_Li 12650.8, m_F 34632.0, M 47282.8, reduced 9266.0 m_e
T 300 K, kT 9.500435e-04 Eh, h 40 au = 0.9676 fs, s 0.01 Eh/bohr
gamma_A 5.00e-05 au, nu 1.50e-04 au, h s^2 4.00e-03 au
noise part of gamma: Li 1.6641e-04, F 6.0787e-05 au
gamma_Li 2.1641e-04 au (1/gamma 111.8 fs)
gamma_F 1.1079e-04 au (1/gamma 218.3 fs)
gamma_com 1.3905e-04, gamma_rel 1.8815e-04, mean 1.6360e-04 au (147.9 fs)
stress: w h 1.2000, gF h 0.30000, gA h 0.10000, d 0.468750
  xi h 0.628997, xi/gamma 1.57249, Tconf/T 0.9286272
LiF stretch: w h 0.1833, gF h 0.00553, gA h 0.00200, d 0.005573
  xi h 0.007573, xi/gamma 1.00623, Tconf/T 0.9999894
nu as run: rate -8.1776e-05 +- 1.2572e-04i, quadratic -8.1798e-05 +- 1.2573e-04i au
nu = gamma/10: rate -1.6527e-06 +- 0.0000e+00i, quadratic -1.6527e-06 +- 0.0000e+00i au
  overdamped limit -nu^2/gamma -1.6360e-06 au
run 1, one xi per atom
G 800, n 1, N 3, mu 1.2667e+05 au, steps 7000, burn 2000, r in 2.68-3.44 bohr
  <xi_Li>: 2.1644e-04 +- 1.0e-06, theory 2.1641e-04 au
  var xi_Li: 7.5876e-09 +- 1.0e-10, theory 7.5000e-09 au^2
  P(xi_Li<0): 6.5512e-03 +- 5.8e-04, theory 6.2302e-03 
  <xi_F>: 1.1098e-04 +- 8.8e-07, theory 1.1079e-04 au
  var xi_F: 7.5468e-09 +- 9.2e-11, theory 7.5000e-09 au^2
  P(xi_F<0): 1.0025e-01 +- 2.4e-03, theory 1.0040e-01 
  T_com/T: 1.0008e+00 +- 2.9e-03, theory 1.0000e+00 
  T_rel/T: 9.9960e-01 +- 2.9e-03, theory 1.0000e+00 
  <r>-r_e: 1.0415e-02 +- 5.2e-05, theory 1.0400e-02 bohr
  <(r-r_e)^2>: 5.1518e-03 +- 3.6e-05, theory 5.1461e-03 bohr^2
run 2, one xi per group of molecules
G 20, n 40, N 240, mu 1.0134e+07 au, steps 5000, burn 1500, r in 2.68-3.43 bohr
  nominal width sqrt(kT/mu) 9.682e-06 au
  <xi>: 1.6502e-04 +- 7.6e-07, theory 1.6360e-04 au
  T_com/T: 8.4496e-01 +- 3.7e-03, theory 8.4993e-01 
  T_rel/T: 1.1567e+00 +- 3.8e-03, theory 1.1501e+00 
  <r>-r_e: 1.2085e-02 +- 8.9e-05, theory 1.1986e-02 bohr
  <(r-r_e)^2>: 6.0069e-03 +- 6.7e-05, theory 5.9650e-03 bohr^2
  t 6020 au: xi 9.656e-05, mean field 9.483e-05 au
  t 12020 au: xi 1.831e-04, mean field 1.801e-04 au
  t 18020 au: xi 1.888e-04, mean field 1.849e-04 au
  t 30020 au: xi 1.687e-04, mean field 1.665e-04 au
  largest deviation 4.75e-06 au, standard error 2.45e-06 au
  slowest mean-field rate -1.414e-04 au (171 fs)
T_com/T, T_rel/T if gamma_A = 0: 0.7839, 1.2161
verified
```
